# Which screening wavevector belongs in piezoelectric scattering when the electrons are neither Debye-like nor fully degenerate?

**Question.** I am calculating piezoelectric scattering in n-type GaN. For the screened potential I have two recipes: the Debye wavevector, which contains $k_BT$, and the Thomas–Fermi wavevector, which contains $E_F$. My Fermi level lies close to the band edge. What is the formula at arbitrary degeneracy, how does it change at finite $q$, and what replaces it in a two-dimensional gas? Please derive it, and show what it does to the scattering rate.

---

## Answer

In the long-wavelength limit the screening wavevector follows from the compressibility of the electron gas:

$$q_s^2=\frac{e^2}{\varepsilon}\frac{\partial n}{\partial\mu}=\frac{e^2n}{\varepsilon k_BT}\,\frac{F_{-1/2}(\eta)}{F_{1/2}(\eta)} .$$

At finite $q$, $q_s^2$ acquires a factor $G(q)$, which is the Lindhard function at $T=0$ and a thermal average of it at $T>0$.

### Premises and conventions

- The electrons occupy one isotropic parabolic band, $E_k=\hbar^2k^2/2m$, with two spin states. Energies, including the chemical potential $\mu$, are measured from the band edge.
- The response is linear and static, and electrons interact through their mean electrostatic potential alone. Ionised donors are fixed.
- $e>0$, SI units are used, and $\varepsilon$ is the absolute permittivity of the background without the free electrons.
- $U$ is the potential energy of an electron, with $U(\mathbf r)=\sum_{\mathbf q}U_{\mathbf q}e^{i\mathbf q\cdot\mathbf r}$ in a volume $\Omega$.
- $f_k$ is the Fermi function, $\eta=\mu/k_BT$, and
$$F_j(\eta)=\frac{1}{\Gamma(j+1)}\int_0^\infty\frac{x^j\,dx}{1+e^{x-\eta}} .$$

### 1. Density response

To first order in $U$, the plane wave $\mathbf k$ acquires admixtures of $\mathbf k\pm\mathbf q$:

$$\psi_{\mathbf k}=\frac{e^{i\mathbf k\cdot\mathbf r}}{\sqrt\Omega}\left[1+\frac{U_{\mathbf q}e^{i\mathbf q\cdot\mathbf r}}{E_{\mathbf k}-E_{\mathbf k+\mathbf q}}+\frac{U_{\mathbf q}^*e^{-i\mathbf q\cdot\mathbf r}}{E_{\mathbf k}-E_{\mathbf k-\mathbf q}}\right].$$

In $|\psi_{\mathbf k}|^2$, the coefficient of $e^{i\mathbf q\cdot\mathbf r}$ is

$$\frac{U_{\mathbf q}}{\Omega}\left[\frac1{E_{\mathbf k}-E_{\mathbf k+\mathbf q}}+\frac1{E_{\mathbf k}-E_{\mathbf k-\mathbf q}}\right].$$

Multiply by $2f_{\mathbf k}$, sum over $\mathbf k$, and shift $\mathbf k\to\mathbf k+\mathbf q$ in the second term. The induced density is then

$$n_{\mathbf q}=-\chi(q)U_{\mathbf q},\qquad \chi(q)=\frac2\Omega\sum_{\mathbf k}\frac{f_{\mathbf k}-f_{\mathbf k+\mathbf q}}{E_{\mathbf k+\mathbf q}-E_{\mathbf k}} .$$

At $T>0$ the summand stays finite where the two energies coincide, because it tends to $-\partial f/\partial E$ there. Results at $T=0$ are taken as the limit $T\to0$.

### 2. Self-consistency

The $U$ above is the total potential energy, $U=U^{\rm ext}+U^{\rm ind}$. The induced charge density is $-en_{\mathbf q}$, so Poisson's equation gives $\phi^{\rm ind}_{\mathbf q}=-en_{\mathbf q}/(\varepsilon q^2)$. With $U^{\rm ind}=-e\phi^{\rm ind}$,

$$U^{\rm ind}_{\mathbf q}=\frac{e^2n_{\mathbf q}}{\varepsilon q^2}=-\frac{e^2\chi(q)}{\varepsilon q^2}U_{\mathbf q}
\quad\Rightarrow\quad
U_{\mathbf q}=\frac{U^{\rm ext}_{\mathbf q}}{1+e^2\chi(q)/(\varepsilon q^2)} .$$

### 3. Long wavelengths

For $q\to0$ each summand of $\chi$ becomes $-\partial f/\partial E=\partial f/\partial\mu$. With the density of states $g(E)$, both spins included,

$$\chi(0)=\int_0^\infty g(E)\frac{\partial f}{\partial\mu}\,dE=\left(\frac{\partial n}{\partial\mu}\right)_T .$$

This gives $U_{\mathbf q}=U^{\rm ext}_{\mathbf q}/(1+q_s^2/q^2)$ with $q_s^2=(e^2/\varepsilon)\,\partial n/\partial\mu$.

For the parabolic band,

$$n=N_cF_{1/2}(\eta),\qquad N_c=2\left(\frac{mk_BT}{2\pi\hbar^2}\right)^{3/2}.$$

In $dF_{1/2}/d\eta$, replace $\partial/\partial\eta$ acting on the Fermi function by $-\partial/\partial x$ and integrate by parts. The boundary terms vanish, $x^{1/2}$ becomes $\tfrac12x^{-1/2}$, and $\Gamma(\tfrac32)=\tfrac12\Gamma(\tfrac12)$. Therefore $dF_{1/2}/d\eta=F_{-1/2}$, and

$$\frac{\partial n}{\partial\mu}=\frac{N_cF_{-1/2}(\eta)}{k_BT}=\frac{n}{k_BT}\frac{F_{-1/2}(\eta)}{F_{1/2}(\eta)} ,$$

which is the formula at the top.

**Debye limit.** For $\eta\to-\infty$ the Fermi function becomes $e^{\eta-x}$, so $F_j\to e^\eta$ and the ratio tends to 1:

$$q_s^2\to q_D^2=\frac{e^2n}{\varepsilon k_BT}.$$

**Thomas–Fermi limit.** For $\eta\to+\infty$ the Fermi function becomes a step, so $F_j\to\eta^{j+1}/\Gamma(j+2)$. The ratio tends to $3/(2\eta)$, and $\mu\to E_F=\hbar^2(3\pi^2n)^{2/3}/2m$:

$$q_s^2\to q_{TF,3D}^2=\frac{3e^2n}{2\varepsilon E_F}.$$

### 4. Finite $q$

Split $\chi$ into its two terms as principal values. The substitution $\mathbf k\to-\mathbf k-\mathbf q$ maps the second onto the first, so

$$\chi(q)=4\,\mathcal P\!\!\int\!\frac{d^3k}{(2\pi)^3}\frac{f_k}{E_{\mathbf k+\mathbf q}-E_{\mathbf k}},\qquad E_{\mathbf k+\mathbf q}-E_{\mathbf k}=\frac{\hbar^2}{2m}(q^2+2kqu),$$

where $u$ is the cosine of the angle between $\mathbf k$ and $\mathbf q$. The integral over $u$ yields a logarithm:

$$\chi(q)=\frac{m}{\pi^2\hbar^2q}\int_0^\infty k f_k\ln\left|\frac{2k+q}{2k-q}\right|dk .$$

At $T=0$ the integral stops at $k_F$. Set $k=k_Fy$ and $s=q/2k_F$, and use

$$\int_0^1y\ln\left|\frac{y+s}{y-s}\right|dy=s+\frac{1-s^2}{2}\ln\left|\frac{1+s}{1-s}\right| .$$

Since $g(E_F)=mk_F/(\pi^2\hbar^2)$, this gives

$$\chi(q)=g(E_F)L(s),\qquad L(s)=\frac12+\frac{1-s^2}{4s}\ln\left|\frac{1+s}{1-s}\right| .$$

Expanding the logarithm shows how $L$ behaves:

$$L=1-\sum_{j\ge1}\frac{s^{2j}}{4j^2-1}\ (s<1),\qquad L=\sum_{j\ge1}\frac{s^{-2j}}{4j^2-1}\ (s>1).$$

So $L$ falls steadily from 1 at $s=0$, through $\tfrac12$ at $s=1$, towards 0.

For $T>0$, write the Fermi function as a superposition of steps, $f(E)=\int_0^\infty d\epsilon\,(-\partial f/\partial\epsilon)\,\theta(\epsilon-E)$. Because $\chi$ is linear in $f$,

$$\chi(q)=\int_0^\infty d\epsilon\left(-\frac{\partial f}{\partial\epsilon}\right)g(\epsilon)\,L\!\left(\frac{q}{2k_\epsilon}\right),\qquad k_\epsilon=\frac{\sqrt{2m\epsilon}}{\hbar}.$$

Define $G(q)=\chi(q)/\chi(0)$, $k_T=\sqrt{2mk_BT}/\hbar$, $z=q/2k_T$ and $y=k_\epsilon/k_T$. Then

$$G(q)=\frac{1}{\sqrt\pi\,F_{-1/2}(\eta)}\int_0^\infty y^2\,L\!\left(\frac zy\right)\operatorname{sech}^2\!\left(\frac{y^2-\eta}{2}\right)dy ,$$

and the screened potential is

$$U_{\mathbf q}=\frac{U^{\rm ext}_{\mathbf q}}{1+q_s^2G(q)/q^2}.$$

Since $L<1$ for $s>0$, also $G(q)<1$ for $q>0$: screening is weaker than the long-wavelength formula says.

### 5. The degenerate two-dimensional gas

Take a sheet of zero thickness inside a uniform dielectric $\varepsilon$, at $T=0$, with $g_v$ equivalent isotropic valleys that the potential does not couple. Two steps change.

*Electrostatics.* A sheet charge $\rho_{\mathbf q}$ at height $\zeta=0$ produces $\phi=\rho_{\mathbf q}e^{-q|\zeta|}/(2\varepsilon q)$. This solves Laplace's equation off the sheet and has the required jump of the normal field. In the plane, $e^2/(\varepsilon q^2)$ is therefore replaced by $e^2/(2\varepsilon q)$.

*Response.* The angular integral is now

$$\mathcal P\!\!\int_0^{2\pi}\frac{d\varphi}{q^2+2kq\cos\varphi}=\begin{cases}\dfrac{2\pi}{q\sqrt{q^2-4k^2}}&(2k<q)\\0&(2k>q).\end{cases}$$

The zero follows from $t=\tan(\varphi/2)$. This turns the integral into a multiple of $\mathcal P\int_{-\infty}^\infty dt/(t_0^2-t^2)$, whose antiderivative $\ln|(t_0+t)/(t_0-t)|/2t_0$ vanishes at both ends, while its contributions on the two sides of each pole cancel.

States with $k>q/2$ thus drop out. For $q\le2k_F$ the radial integral ends at $q/2$, inside the Fermi disc:

$$\chi_{2D}=g_v\frac{4m}{\pi\hbar^2q}\int_0^{q/2}\frac{k\,dk}{\sqrt{q^2-4k^2}}=\frac{g_vm}{\pi\hbar^2}.$$

This does not depend on $q$. With $a_B^*=4\pi\varepsilon\hbar^2/(me^2)$,

$$\epsilon(q)=1+\frac{q_{TF}}{q},\qquad q_{TF}=\frac{e^2}{2\varepsilon}\frac{g_vm}{\pi\hbar^2}=\frac{2g_v}{a_B^*}\qquad(q\le2k_F).$$

For $q>2k_F$ the upper limit is $k_F$, and $q_{TF}$ is multiplied by $1-\sqrt{1-(2k_F/q)^2}$.

### 6. Screened piezoelectric scattering

Back in three dimensions, use an isotropic model with one piezoelectric coefficient $e_p$ and one stiffness $c$. A displacement wave $u_{\mathbf q}$ has strain $iqu_{\mathbf q}$ and longitudinal polarisation $ie_pqu_{\mathbf q}$. Without free charge the longitudinal displacement field vanishes, so $\varepsilon(-iq\phi_{\mathbf q})+ie_pqu_{\mathbf q}=0$ and

$$U^{\rm ext}_{\mathbf q}=-\frac{e\,e_p}{\varepsilon}u_{\mathbf q}.$$

To lowest order in $e_p$, classical equipartition gives $\langle|u_{\mathbf q}|^2\rangle=k_BT/(\Omega cq^2)$. The unscreened $\langle|U_{\mathbf q}|^2\rangle$ therefore varies as $1/q^2$.

Neglect the phonon energy, so that $q=2k\sin(\theta/2)$. By the golden rule, the momentum relaxation rate is proportional to $\int_0^\pi\sin\theta\,(1-\cos\theta)\langle|U_{\mathbf q}|^2\rangle\,d\theta$. Let $x=q^2/4k^2=(1-\cos\theta)/2$. The weight $1-\cos\theta=2x$ cancels the $1/q^2$, and the ratio of screened to unscreened rate is

$$R=\int_0^1\left[\frac{x}{x+b\,G}\right]^2dx,\qquad b=\frac{q_s^2}{4k^2},$$

with $G$ taken at $q=2k\sqrt x$. Both $e_p$ and $c$ have dropped out. If $G$ is set to 1, expand $x^2=(x+b)^2-2b(x+b)+b^2$ and integrate:

$$R_0(b)=1-2b\ln\left(1+\frac1b\right)+\frac{b}{1+b}.$$

### 7. Numbers for a GaN model

Take $n=$ 5 × 10¹⁸ cm⁻³, $T=$ 300 K and an electron of kinetic energy 50 meV. The relative permittivity is 10.4, the compiled static value along $c$ (Ioffe Institute), used here as an isotropic constant. The mass is an assumed model parameter, $m=$ 0.2 $m_e$.

Solving $n=N_cF_{1/2}(\eta)$ with $N_c=$ 2.24 × 10¹⁸ cm⁻³ gives $\eta=$ 1.57, and the Fermi-integral ratio is 0.574. The electron has $k=$ 0.512 nm⁻¹.

| Screening used | wavevector (nm⁻¹) | screened/unscreened rate |
|---|---|---|
| Debye, $G=1$ | 0.580 | 0.335 |
| Thomas–Fermi, $G=1$ | 0.495 | 0.412 |
| Fermi integrals, $G=1$ | 0.439 | 0.470 |
| Fermi integrals with $G(q)$ | 0.439 | 0.533 |

Both limiting recipes overestimate the screening wavevector here. For backscattering, $q=2k$, the finite-$q$ factor is $G=$ 0.569. With it included, screening reduces the model's piezoelectric momentum relaxation rate to 0.533 of its unscreened value, which is 1.59 times the rate that Debye screening would give.